# Second-Variational Spin-Orbit Coupling and Small Conduction Splittings in a Monolayer: a numerical check

```python
# Result under test: second-variational spin-orbit coupling at the K point of a
# 1H monolayer. Omitted far bands renormalize xi -> xi + T/2, with
# T = sum_n xi_vn^2/(E_n - E_c); nearby mirror-odd bands enter the conduction
# splitting Delta = E_up - E_down directly.
# xi: radial spin-orbit matrix element multiplying L.s; v: valence shell;
# E_c: scalar conduction level. Shells: M = metal d; S and D = sum and difference
# of the p shells on the upper and lower chalcogen. Radial part in Hartree units,
# monolayer part in eV.
import numpy as np
from scipy.linalg import eigh
from scipy.interpolate import BSpline
from scipy import constants as const
from pyscf import gto, dft

HA = const.value('Hartree energy in eV')
BOHR = const.value('Bohr radius') * 1e9
KB = const.k / const.e
c = 1 / const.fine_structure
RADIUS = 8.0

# ---------- radial B-spline basis: fine at the nucleus, uniform outside ----------
fine = np.concatenate([[0.0], np.geomspace(1e-7, RADIUS, 20001)])
count = np.log(1 + fine / 1e-4) / 0.35 + fine / 0.2
breaks = np.interp(np.linspace(0, count[-1], 73), count, fine)
breaks[0], breaks[-1] = 0.0, RADIUS
DEG = 6
knots = np.concatenate([[0.0] * DEG, breaks, [RADIUS] * DEG])
gx, gw = np.polynomial.legendre.leggauss(10)
half = np.diff(breaks) / 2
x = (breaks[:-1, None] + half[:, None] * (gx + 1)).ravel()
w = (half[:, None] * gw).ravel()
spline = BSpline(knots, np.eye(len(knots) - DEG - 1), DEG)
B = spline(x)[:, 1:-1]
D = spline.derivative()(x)[:, 1:-1]
G = D - B / x[:, None]


def integral(f, left, right):
    return left.T @ ((f * w)[:, None] * right)


OVERLAP = integral(np.ones_like(x), B, B)
STIFF = integral(np.ones_like(x), D, D)


def scalar_matrix(V, l):
    K = c**2 / (2 * c**2 - V)
    return integral(K, G, G) + integral(l * (l + 1) * K / x**2 + V, B, B)


def spin_orbit_matrix(V):
    q = V / (2 * (2 * c**2 - V))      # K - 1/2, after integration by parts
    m = integral(q / x, D, B)
    return -2 * (m + m.T - integral(q / x**2, B, B))


def atom(Z, occupations):
    """Self-consistent spherical atom, scalar ZORA, exchange-only LDA."""
    V = -(1 + (Z - 1) / (1 + 0.53625 * x * Z**(1 / 3) / 0.8853)**2) / x
    old = 0.0
    for _ in range(150):
        density, levels = np.zeros_like(x), []
        for l, f in enumerate(occupations):
            e, C = eigh(scalar_matrix(V, l), OVERLAP)
            density += (B @ C[:, :len(f)])**2 @ np.array(f, float)
            levels += list(e[:len(f)])
        levels = np.array(levels)
        change = np.max(np.abs(levels - old))
        old = levels
        if change < 1e-7:
            break
        screened = np.linalg.solve(STIFF, B.T @ (w * density / x))
        hartree = (Z * x / RADIUS + B @ screened) / x
        exchange = -(3 * density / (4 * np.pi * x**2) / np.pi)**(1 / 3)
        V = V + 0.3 * (-Z / x + hartree + exchange - V)
    assert change < 1e-5, change
    return V, levels


# ---------- test: hydrogen-like ZORA levels follow from the Dirac levels ----------
Zt = 42
Vt = -Zt / x
for kappa, ls in ((1, -1.0), (2, 0.5)):
    e = eigh(scalar_matrix(Vt, 1) + ls * spin_orbit_matrix(Vt), OVERLAP,
             eigvals_only=True)[0]
    n_eff = 2 - kappa + np.sqrt(kappa**2 - (Zt / c)**2)
    dirac = c**2 * (1 / np.sqrt(1 + (Zt / c / n_eff)**2) - 1)
    target = dirac / (1 + dirac / (2 * c**2))
    assert abs(e / target - 1) < 1e-5, (e, target)

# ---------- test: atomic solver against a Gaussian-basis calculation ----------
neon = atom(10, [[2, 2], [6]])[1][-1]
mol = gto.M(atom='Ne 0 0 0', basis='aug-cc-pvtz', verbose=0)
mf = dft.RKS(mol)
mf.xc = 'lda,'
mf.kernel()
assert abs(neon - mf.mo_energy[4]) < 5e-3, (neon, mf.mo_energy[4])

# ---------- monolayer parameters at K (eV) ----------
level = {('M', 0): -0.5, ('M', 2): -2.3, ('M', -2): 1.0, ('M', 1): 1.3,
         ('M', -1): 0.5, ('S', -1): -4.0, ('S', 1): -4.8, ('S', 0): -3.0,
         ('D', 1): -3.0, ('D', 0): -3.5, ('D', -1): -2.5}
bonds = {('M', 0, 'S', -1): 1.5, ('M', 2, 'S', 1): 1.3, ('M', -2, 'D', 0): 1.8,
         ('M', 1, 'S', 0): 2.0, ('M', -1, 'D', 1): 1.8}
centre_M = np.mean([v for k, v in level.items() if k[0] == 'M'])
centre_X = np.mean([v for k, v in level.items() if k[0] != 'M'])

# ---------- test: selection rules from explicit Bloch phase sums ----------
a_nm = 0.316
phi = np.pi / 2 + 2 * np.pi * np.arange(3) / 3
bloch = np.exp(1j * (-4 * np.pi / (3 * a_nm)) * a_nm / np.sqrt(3) * np.cos(phi))
for m in range(-2, 3):
    for sh in 'SD':
        for mp in (-1, 0, 1):
            mirror_ok = (m + mp + (sh == 'S')) % 2 == 0
            phase_sum = abs(np.sum(bloch * np.exp(1j * (mp - m) * phi)))
            assert (mirror_ok and phase_sum > 1e-8) == (('M', m, sh, mp) in bonds)


def ladder(V, l, v, centre):
    e, C = eigh(scalar_matrix(V, l), OVERLAP)
    C = C[:, e < 1e6]
    e = e[e < 1e6]
    return dict(l=l, v=v, e=(e - e[v]) * HA, centre=centre, shift=0.0,
                xi=C.T @ spin_orbit_matrix(V) @ C * HA)


V_S, lev_S = atom(16, [[2, 2, 2], [6, 4]])
V_Mo, lev_Mo = atom(42, [[2, 2, 2, 2, 1], [6, 6, 6], [10, 5]])
X = ladder(V_S, 1, 1, centre_X)
M = ladder(V_Mo, 2, 1, centre_M)
shells = {'M': M, 'S': X, 'D': X}
xi_X, xi_M = X['xi'][1, 1], M['xi'][1, 1]


def ls_element(l, m, s, mp, sp):
    if m == mp and s == sp:
        return m * s
    if m + s == mp + sp and abs(m - mp) == 1:
        return 0.5 * np.sqrt(l * (l + 1) - m * mp)
    return 0.0


def build(channels, shells, bonds=bonds, remote_hop=0.0):
    start = np.cumsum([0] + [len(shells[ch[0]]['e']) for ch in channels])
    H0 = np.zeros((start[-1], start[-1]))
    V = np.zeros_like(H0)
    for i, (sh, m, s) in enumerate(channels):
        A, p = shells[sh], start[i]
        diag = A['centre'] + A['e']
        diag[A['v']] = level[sh, m] + A['shift']
        H0[range(p, start[i + 1]), range(p, start[i + 1])] = diag
        for j, (sh2, m2, s2) in enumerate(channels):
            A2, q = shells[sh2], start[j]
            if sh == sh2:
                V[p:start[i + 1], q:start[j + 1]] = (
                    ls_element(A['l'], m, s, m2, s2) * A['xi'])
            t = bonds.get((sh, m, sh2, m2), 0.0) if s == s2 else 0.0
            if t:
                va, vb = p + A['v'], q + A2['v']
                H0[va, vb] = H0[vb, va] = t
                if remote_hop:
                    H0[va + 1, vb] = H0[vb, va + 1] = remote_hop
                    H0[va, vb + 1] = H0[vb + 1, va] = remote_hop
    return H0, V


UP = [('M', 0, .5), ('S', -1, .5), ('M', 1, -.5), ('S', 0, -.5)]
DOWN = [('M', 0, -.5), ('S', -1, -.5), ('M', -1, .5), ('D', 1, .5)]


def pair(k1, k2):
    t = bonds[k1 + k2]
    return np.linalg.eigh(np.array([[level[k1], t], [t, level[k2]]]))


e_even, u_even = pair(('M', 0), ('S', -1))
E_C = e_even[1]
alpha, beta = u_even[:, 1]


def second_variation(H0, V, hi, lo=-30.0):
    """Conduction level from scalar bands in a window about E_C; also the
    leading-order lowering expected from the bands above the window."""
    e0, U = eigh(H0)
    W = U.T @ V @ U
    cb = np.argmin(np.abs(e0 - E_C))
    P = (e0 > E_C + lo) & (e0 < E_C + hi)
    Q = e0 >= E_C + hi
    E, C = eigh(np.diag(e0[P]) + W[np.ix_(P, P)])
    k = np.argmax(np.abs(C[P[:cb].sum()]))
    tail = np.sum((W[np.ix_(Q, P)] @ C[:, k])**2 / (e0[Q] - E[k]))
    return E[k], tail


def levels_up_down(hi, lo=-30.0, shells=shells, **kw):
    return np.array([second_variation(*build(ch, shells, **kw), hi, lo)
                     for ch in (UP, DOWN)])


def splitting(*args, **kw):
    r = levels_up_down(*args, **kw)
    return 1e3 * (r[0, 0] - r[1, 0])


def valence_shells(TX=0.0, TM=0.0):
    def one(A, T):
        l, v = A['l'], A['v']
        return dict(l=l, v=0, e=np.zeros(1), centre=A['centre'],
                    shift=-l * (l + 1) * T / 4,
                    xi=np.array([[A['xi'][v, v] + T / 2]]))
    return {'M': one(M, TM), 'S': one(X, TX), 'D': one(X, TX)}


INF = np.inf
# ---------- test: four-orbital blocks against the full 22-spinor matrix ----------
every = [(sh, m, s) for (sh, m) in level for s in (.5, -.5)]
H0, V = build(every, valence_shells())
spectrum = np.linalg.eigvalsh(H0 + V)
val = levels_up_down(INF, shells=valence_shells())
for E in val[:, 0]:
    assert np.min(np.abs(spectrum - E)) < 1e-10
d_val = 1e3 * (val[0, 0] - val[1, 0])
below = spectrum[spectrum < val[:, 0].min() - 1e-6]
vb_split = 1e3 * (below[-1] - below[-2])

# ---------- test: perturbation formula for the splitting ----------
e_u, u_u = pair(('M', 1), ('S', 0))
e_d, u_d = pair(('M', -1), ('D', 1))
amp_u = alpha * u_u[0] * xi_M * np.sqrt(6) / 2 + beta * u_u[1] * xi_X / np.sqrt(2)
amp_d = alpha * u_d[0] * xi_M * np.sqrt(6) / 2
first = -1e3 * beta**2 * xi_X
push_u = 1e3 * np.sum(amp_u**2 / (E_C - e_u))
push_d = 1e3 * np.sum(amp_d**2 / (E_C - e_d))
d_pert = first + push_u - push_d
assert abs(d_pert - d_val) < 0.03 * (abs(first) + abs(push_u) + abs(push_d))

# ---------- test: xi + T/2 in the isolated atoms (bands above valence) ----------
atomic_T = {}
for name, A in (('S 3p', X), ('Mo 4d', M)):
    v, l = A['v'], A['l']
    e, xi = A['e'][v:], A['xi'][v:, v:]
    T = np.sum(xi[0, 1:]**2 / e[1:])
    j_lev = [np.linalg.eigvalsh(np.diag(e) + f * xi)[0]
             for f in (-(l + 1) / 2, l / 2)]
    xi_eff = (j_lev[1] - j_lev[0]) / (l + 0.5)
    assert abs(xi_eff - xi[0, 0] - T / 2) < 0.2 * T / 2, (name, xi_eff, T)
    atomic_T[name] = (T, xi_eff)

# ---------- convergence with the band cutoff ----------
cutoffs = [0.5, 3.0, 10.0, 100.0, 1e3, 1e4, INF]
runs = [levels_up_down(h) for h in cutoffs]
deltas = [1e3 * (r[0, 0] - r[1, 0]) for r in runs]
for r1, r2 in zip(runs[:-1], runs[1:]):
    assert np.all(r2[:, 0] <= r1[:, 0] + 1e-7)
d_core = splitting(INF, lo=-INF)


# ---------- test: renormalization rule in the monolayer ----------
def T_sum(A, core):
    n = np.arange(len(A['e']))
    use = (n != A['v']) if core else (n > A['v'])
    return np.sum(A['xi'][A['v'], use]**2 / (A['centre'] + A['e'][use] - E_C))


TX, TM = T_sum(X, False), T_sum(M, False)
part_X = splitting(INF, shells=valence_shells(TX, 0)) - d_val
part_M = splitting(INF, shells=valence_shells(0, TM)) - d_val
scale = abs(part_X) + abs(part_M)
rule = splitting(INF, shells=valence_shells(TX, TM)) - d_val
assert abs(rule - (deltas[-1] - d_val)) < 0.2 * scale, (rule, deltas[-1] - d_val)
TXc, TMc = T_sum(X, True), T_sum(M, True)
rule_core = splitting(INF, lo=-INF, shells=valence_shells(TXc, TMc)) - d_val
assert abs(rule_core - (d_core - d_val)) < 0.2 * scale, (rule_core, d_core - d_val)

# ---------- test: leading-order truncation formula at the 3 eV cutoff ----------
lowering = runs[1][:, 0] - runs[-1][:, 0]
tails = runs[1][:, 1]
assert np.all(np.abs(tails / lowering - 1) < 0.15), (tails, lowering)
tail_change = -1e3 * (tails[0] - tails[1])
assert abs(tail_change - (deltas[-1] - deltas[1])) < 0.2 * scale

# ---------- test: p coupling strength per unit energy is nearly flat ----------
strength = []
for target in (50.0, 200.0, 1000.0):
    n = np.argmin(np.abs(X['e'] - target))
    strength.append((X['e'][n], 2e6 * X['xi'][1, n]**2
                     / (X['e'][n + 1] - X['e'][n - 1])))
values = [s[1] for s in strength]
assert max(values) / min(values) < 2, values


def missing(A, cut):
    v = A['v']
    terms = A['xi'][v, v + 1:]**2 / A['e'][v + 1:]
    return 100 * terms[A['e'][v + 1:] > cut].sum() / terms.sum()


# ---------- test: band count in the slab cell by plane-wave enumeration ----------
a, L = a_nm / BOHR, 2.0 / BOHR
i, j, k = np.meshgrid(np.arange(-15, 16), np.arange(-15, 16),
                      np.arange(-70, 71), indexing='ij')
kx = -4 * np.pi / (3 * a) + 2 * np.pi / a * i
ky = 2 * np.pi / (a * np.sqrt(3)) * (2 * j - i)
kin = (kx**2 + ky**2 + (2 * np.pi * k / L)**2) / 2 * HA
bands = []
for E in (100.0, 1000.0):
    exact = int(np.sum(kin < E))
    weyl = np.sqrt(3) / 2 * a**2 * L * (2 * E / HA)**1.5 / (6 * np.pi**2)
    assert abs(weyl / exact - 1) < 0.05, (weyl, exact)
    bands.append((E, exact, weyl))

# ---------- size of effects outside the model ----------
hop = 1.0
hyb = [splitting(h, remote_hop=hop) for h in (3.0, INF)]
flipped = dict(bonds)
flipped['M', 1, 'S', 0] *= -1
d_flip = splitting(INF, bonds=flipped)
stronger = dict(bonds)
stronger['M', 0, 'S', -1] = 1.6
d_strong = splitting(INF, bonds=stronger)
kT = 1e3 * KB * 300
upper = 1 / (1 + np.exp(abs(deltas[-1]) / kT))

print(f"sphere radius {RADIUS:.1f} bohr; lattice constant {a_nm} nm; cell height 2.0 nm")
print("K levels (eV):", ", ".join(f"{s}{m:+d} {v}" for (s, m), v in level.items()))
print("K couplings (eV):", ", ".join(f"{k[0]}{k[1]:+d}-{k[2]}{k[3]:+d} {v}"
                                    for k, v in bonds.items()))
print(f"Ne 2p level: radial {neon:.4f}, Gaussian basis {mf.mo_energy[4]:.4f} Ha")
print(f"S 3p level {lev_S[-1]*HA:.3f} eV; Mo 4d level {lev_Mo[-1]*HA:.3f} eV")
print(f"first remote level above valence: S p {X['e'][2]:.2f}, Mo d {M['e'][2]:.2f} eV")
for name, xi in (('S 3p', xi_X), ('Mo 4d', xi_M)):
    T, eff = atomic_T[name]
    print(f"{name}: xi {1e3*xi:.3f} meV, T {1e3*T:.4f} meV, xi+T/2 "
          f"{1e3*(xi+T/2):.4f} meV, diagonalized {1e3*eff:.4f} meV")
print(f"scalar conduction level {E_C:.4f} eV; d weight {alpha**2:.4f}; p weight {beta**2:.4f}")
print(f"scalar gap to valence band {E_C-pair(('M',2),('S',1))[0][1]:.4f} eV")
print(f"odd levels seen by spin up {e_u[0]:.3f}, {e_u[1]:.3f} eV")
print(f"odd levels seen by spin down {e_d[0]:.3f}, {e_d[1]:.3f} eV")
print(f"valence-band splitting {vb_split:.2f} meV")
print(f"first-order chalcogen term {first:.4f} meV")
print(f"second-order shift: up {push_u:.4f}, down {push_d:.4f} meV")
print(f"Delta: perturbation {d_pert:.4f}, valence orbitals diagonalized {d_val:.4f} meV")
for h, d in zip(cutoffs, deltas):
    print(f"Delta with bands up to {h:g} eV above E_c: {d:.4f} meV")
print(f"Delta with all bands and the S 2p, Mo 3d cores: {d_core:.4f} meV")
print(f"lowering by bands above 3 eV: up {1e3*lowering[0]:.4f}, down {1e3*lowering[1]:.4f} meV")
print(f"same from leading-order formula: up {1e3*tails[0]:.4f}, down {1e3*tails[1]:.4f} meV")
print(f"T at E_c without core: S {1e3*TX:.4f}, Mo {1e3*TM:.4f} meV")
print(f"T at E_c with core: S {1e3*TXc:.4f}, Mo {1e3*TMc:.4f} meV")
print(f"change of Delta from renormalized xi: S {part_X:.4f}, Mo {part_M:.4f} meV")
print(f"both together {rule:.4f} meV; diagonalized {deltas[-1]-d_val:.4f} meV")
print(f"with core: rule {rule_core:.4f} meV; diagonalized {d_core-d_val:.4f} meV")
for E, s in strength:
    print(f"S p coupling strength at {E:.0f} eV above 3p: {s:.2f} meV^2/eV")
for cut in (30.0, 100.0, 1e3, 1e4):
    print(f"part of atomic T missing above {cut:g} eV: S {missing(X, cut):.1f} %, "
          f"Mo {missing(M, cut):.1f} %")
for E, n, wl in bands:
    print(f"plane-wave bands below {E:g} eV: counted {n}, volume formula {wl:.0f}")
print(f"valence-remote coupling {hop} eV: Delta {hyb[0]:.4f} (3 eV), {hyb[1]:.4f} (all) meV")
print(f"opposite interference sign: Delta {d_flip:.4f} meV")
print(f"d0-p coupling 1.6 instead of 1.5 eV: Delta {d_strong:.4f} meV")
print(f"kT at 300 K {kT:.2f} meV; share of electrons in upper spin branch {upper:.3f}")
print("all tests passed")
```

Output:

```
sphere radius 8.0 bohr; lattice constant 0.316 nm; cell height 2.0 nm
K levels (eV): M+0 -0.5, M+2 -2.3, M-2 1.0, M+1 1.3, M-1 0.5, S-1 -4.0, S+1 -4.8, S+0 -3.0, D+1 -3.0, D+0 -3.5, D-1 -2.5
K couplings (eV): M+0-S-1 1.5, M+2-S+1 1.3, M-2-D+0 1.8, M+1-S+0 2.0, M-1-D+1 1.8
Ne 2p level: radial -0.4425, Gaussian basis -0.4437 Ha
S 3p level -5.886 eV; Mo 4d level -2.525 eV
first remote level above valence: S p 9.88, Mo d 7.84 eV
S 3p: xi 55.942 meV, T 0.9006 meV, xi+T/2 56.3926 meV, diagonalized 56.4088 meV
Mo 4d: xi 80.033 meV, T 1.2832 meV, xi+T/2 80.6748 meV, diagonalized 80.7103 meV
scalar conduction level 0.0549 eV; d weight 0.8796; p weight 0.1204
scalar gap to valence band 1.8014 eV
odd levels seen by spin up -3.786, 2.086 eV
odd levels seen by spin down -3.760, 1.260 eV
valence-band splitting 145.41 meV
first-order chalcogen term -6.7339 meV
second-order shift: up -3.9251, down -5.6129 meV
Delta: perturbation -5.0461, valence orbitals diagonalized -5.0032 meV
Delta with bands up to 0.5 eV above E_c: -6.9560 meV
Delta with bands up to 3 eV above E_c: -5.0032 meV
Delta with bands up to 10 eV above E_c: -5.0071 meV
Delta with bands up to 100 eV above E_c: -5.0139 meV
Delta with bands up to 1000 eV above E_c: -5.0213 meV
Delta with bands up to 10000 eV above E_c: -5.0282 meV
Delta with bands up to inf eV above E_c: -5.0391 meV
Delta with all bands and the S 2p, Mo 3d cores: -5.0298 meV
lowering by bands above 3 eV: up 1.8717, down 1.8358 meV
same from leading-order formula: up 1.8493, down 1.8137 meV
T at E_c without core: S 0.9753, Mo 1.2854 meV
T at E_c with core: S 0.6808, Mo 0.8316 meV
change of Delta from renormalized xi: S -0.0625, Mo 0.0267 meV
both together -0.0358 meV; diagonalized -0.0359 meV
with core: rule -0.0264 meV; diagonalized -0.0267 meV
S p coupling strength at 57 eV above 3p: 107.73 meV^2/eV
S p coupling strength at 186 eV above 3p: 105.62 meV^2/eV
S p coupling strength at 991 eV above 3p: 95.78 meV^2/eV
part of atomic T missing above 30 eV: S 82.9 %, Mo 73.9 %
part of atomic T missing above 100 eV: S 68.0 %, Mo 55.7 %
part of atomic T missing above 1000 eV: S 41.1 %, Mo 25.2 %
part of atomic T missing above 10000 eV: S 20.2 %, Mo 6.2 %
plane-wave bands below 100 eV: counted 378, volume formula 393
plane-wave bands below 1000 eV: counted 12414, volume formula 12419
valence-remote coupling 1.0 eV: Delta -2.4682 (3 eV), -2.5475 (all) meV
opposite interference sign: Delta -3.7111 meV
d0-p coupling 1.6 instead of 1.5 eV: Delta -5.4642 meV
kT at 300 K 25.85 meV; share of electrons in upper spin branch 0.451
all tests passed
```
